# Sneak-path resistance of a resistive crossbar with floating lines: a program that tests the result

```python
"""
Sneak-path resistance of an N by N resistive crossbar.

Result under test: with ideal lines, floating unselected lines and every
unselected cell ohmic with resistance R, the resistance between the selected
row and selected column, with the selected cell removed, is
    R_s = (2N - 1) R / (N - 1)^2.
V is the voltage of the selected row; the selected column is at zero.
The full current-balance equations are solved without assuming symmetry.
Units: ohm, volt, ampere, nm, kelvin; fields are printed in MV/cm.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def sneak_formula(n, r):
    return (2 * n - 1) * r / (n - 1) ** 2


def laplacian(g):
    """Nodes 0..n-1 are rows, n..2n-1 are columns; g holds conductances."""
    n = len(g)
    lap = np.zeros((2 * n, 2 * n))
    lap[:n, n:] = -g
    lap[n:, :n] = -g.T
    lap[np.diag_indices(2 * n)] = -lap.sum(axis=1)
    return lap


def solve_nodes(lap, source, sink, voltage):
    """Return the source current and all node potentials."""
    free = [k for k in range(len(lap)) if k not in (source, sink)]
    v = np.zeros(len(lap))
    v[source] = voltage
    v[free] = np.linalg.solve(lap[np.ix_(free, free)],
                              -lap[free, source] * voltage)
    return lap[source] @ v, v


def uniform_cells(n, r, selected_conductance=0.0):
    g = np.full((n, n), 1.0 / r)
    g[0, 0] = selected_conductance
    return g


def sneak_network(g):
    """Sneak resistance for any conductance matrix, selected cell open."""
    g = g.copy()
    g[0, 0] = 0.0
    current, _ = solve_nodes(laplacian(g), 0, len(g), 1.0)
    return 1.0 / current


def sneak_with_wires(n, r, r_wire, s):
    """Cell (s, s) selected and open; line contacts at index 0."""
    index = np.arange(n * n).reshape(n, n)
    row, col = index, index + n * n
    keep = np.ones((n, n), dtype=bool)
    keep[s, s] = False
    a = np.concatenate([row[keep], row[:, :-1].ravel(),
                        col[:-1, :].ravel()])
    b = np.concatenate([col[keep], row[:, 1:].ravel(),
                        col[1:, :].ravel()])
    g = np.concatenate([np.full(n * n - 1, 1 / r),
                        np.full(2 * n * (n - 1), 1 / r_wire)])
    size = 2 * n * n
    lap = coo_matrix((np.concatenate([g, g, -g, -g]),
                      (np.concatenate([a, b, a, b]),
                       np.concatenate([a, b, b, a]))),
                     shape=(size, size)).tocsr()
    source, sink = row[s, 0], col[0, s]
    free = np.delete(np.arange(size), sink)
    injected = np.zeros(size)
    injected[source] = 1.0
    potential = np.zeros(size)
    potential[free] = spsolve(lap[free][:, free].tocsc(), injected[free])
    return potential[source]


# Rough typical parameters of a filamentary metal-oxide resistive memory
N = 32
R_LOW, R_HIGH = 1.0e4, 1.0e6
V_READ, V_SWITCH = 0.2, 1.0
THICKNESS_NM = 5.0
R_WIRE, R_DRIVER = 2.0, 100.0
V_SINH = 0.25
SPREAD = 0.3
TEMP_COEFF, T_ROOM, T_HOT = 1.0e-3, 300.0, 358.0

# General result, line potentials and uniqueness
worst = 0.0
for n in range(2, 41):
    lap = laplacian(uniform_cells(n, R_LOW))
    current, v = solve_nodes(lap, 0, n, V_READ)
    error = abs(V_READ / current / sneak_formula(n, R_LOW) - 1)
    worst = max(worst, error)
    assert np.allclose(v[n + 1:], V_READ * n / (2 * n - 1), atol=1e-12)
    assert np.allclose(v[1:n], V_READ * (n - 1) / (2 * n - 1), atol=1e-12)
    free = [k for k in range(2 * n) if k not in (0, n)]
    assert np.linalg.eigvalsh(lap[np.ix_(free, free)])[0] > 1e-8 / R_LOW
assert worst < 1e-10

rs2 = sneak_network(uniform_cells(2, R_LOW))
assert abs(rs2 / (3 * R_LOW) - 1) < 1e-12
rs_large = sneak_network(uniform_cells(400, R_LOW))
large_ratio = rs_large / (2 * R_LOW / 400)
assert abs(large_ratio - 1) < 0.005

# Worked example
i_sneak, v = solve_nodes(laplacian(uniform_cells(N, R_LOW)), 0, N, V_READ)
rs = V_READ / i_sneak
v_col, v_row = v[N + 1], v[1]
totals = {}
for r_sel in (R_LOW, R_HIGH):
    g = uniform_cells(N, R_LOW, 1 / r_sel)
    totals[r_sel], _ = solve_nodes(laplacian(g), 0, N, V_READ)
    expected = V_READ / r_sel + V_READ / sneak_formula(N, R_LOW)
    assert abs(totals[r_sel] / expected - 1) < 1e-10
read_ratio = totals[R_LOW] / totals[R_HIGH]

small_rs = {n: sneak_network(uniform_cells(n, R_LOW)) for n in range(2, 12)}
n_max = max(n for n, value in small_rs.items() if value >= R_LOW)
assert n_max == int(np.floor(2 + np.sqrt(2)))

# Line resistance: recover the ideal limit, then size the effect
rs_limit = sneak_with_wires(N, R_LOW, 1e-3, 0)
assert abs(rs_limit / sneak_formula(N, R_LOW) - 1) < 2e-4
wire_near = sneak_with_wires(N, R_LOW, R_WIRE, 0)
wire_far = sneak_with_wires(N, R_LOW, R_WIRE, N - 1)
wire_64 = sneak_with_wires(64, R_LOW, R_WIRE, 0)
rs_64 = sneak_network(uniform_cells(64, R_LOW))
assert wire_near > rs and wire_far > rs and wire_64 > rs_64

# Driver resistance: extra node 2N feeds the selected row
lap = np.zeros((2 * N + 1, 2 * N + 1))
lap[:-1, :-1] = laplacian(uniform_cells(N, R_LOW, 1 / R_HIGH))
lap[0, 0] += 1 / R_DRIVER
lap[-1, -1] += 1 / R_DRIVER
lap[0, -1] = lap[-1, 0] = -1 / R_DRIVER
_, v_driven = solve_nodes(lap, 2 * N, N, V_READ)
v_array = v_driven[0]
r_array = 1 / (1 / R_HIGH + 1 / sneak_formula(N, R_LOW))
assert abs(v_array - V_READ * r_array / (r_array + R_DRIVER)) < 1e-12

# Nonlinear cells: I = (V_SINH / R_LOW) sinh(v / V_SINH)
g = uniform_cells(N, R_LOW)
for _ in range(60):
    i_sinh, v_nl = solve_nodes(laplacian(g), 0, N, V_READ)
    x = (v_nl[:N, None] - v_nl[None, N:]) / V_SINH
    g = np.sinh(x) / x / R_LOW
    g[0, 0] = 0.0
rs_sinh = V_READ / i_sinh
drop = brentq(lambda a: np.sinh(a / V_SINH)
              - (N - 1) * np.sinh((V_READ - 2 * a) / V_SINH),
              0, V_READ / 2, xtol=1e-14)
i_series = (N - 1) * V_SINH / R_LOW * np.sinh(drop / V_SINH)
assert abs(i_sinh / i_series - 1) < 1e-8
assert rs_sinh < rs

# Cell spread and random stored data
rng = np.random.default_rng(7)
spread_rs, data_rs = [], []
for _ in range(400):
    cells = R_LOW * np.exp(SPREAD * rng.standard_normal((N, N)))
    spread_rs.append(sneak_network(1 / cells))
    bits = rng.random((N, N)) < 0.5
    data_rs.append(sneak_network(np.where(bits, 1 / R_LOW, 1 / R_HIGH)))
spread_mean, spread_std = np.mean(spread_rs), np.std(spread_rs)
data_mean = np.mean(data_rs)
# Mean conductance of the lognormal law is 1/R_LOW times exp(SPREAD^2/2)
mean_g_rs = sneak_formula(N, R_LOW * np.exp(-SPREAD ** 2 / 2))
assert abs(spread_mean / mean_g_rs - 1) < 0.02
assert min(data_rs) > rs

# Warming of metallic low-state filaments
r_hot = R_LOW * (1 + TEMP_COEFF * (T_HOT - T_ROOM))
rs_hot = sneak_network(uniform_cells(N, r_hot))

# Oxide fields: 1 V/nm = 10 MV/cm
field_selected = 10 * V_READ / THICKNESS_NM
field_half = 10 * (V_READ - v_col) / THICKNESS_NM
field_switch = 10 * V_SWITCH / THICKNESS_NM
_, v_write = solve_nodes(laplacian(uniform_cells(N, R_LOW)), 0, N, V_SWITCH)
half_write = V_SWITCH - v_write[N + 1]
assert field_selected < field_switch


def percent(value, reference):
    return 100 * (value / reference - 1)


print("INPUTS (rough typical values)")
print(f"lines per side N = {N}")
print(f"low-state resistance = {R_LOW/1e3:.1f} kohm")
print(f"high-state resistance = {R_HIGH/1e3:.0f} kohm")
print(f"read voltage = {V_READ:.2f} V")
print(f"oxide thickness = {THICKNESS_NM:.1f} nm")
print("IDEAL CROSSBAR")
print(f"largest relative error of formula, N=2..40 = {worst:.1e}")
print(f"N=2 sneak resistance = {rs2/1e3:.3f} kohm")
print(f"N=400: R_s divided by 2R/N = {large_ratio:.5f}")
print(f"sneak resistance, network = {rs:.2f} ohm")
print(f"sneak resistance, formula = {sneak_formula(N, R_LOW):.2f} ohm")
print(f"large-N estimate 2R/N = {2*R_LOW/N:.2f} ohm")
print(f"floating column potential = {v_col*1e3:.3f} mV")
print(f"floating row potential = {v_row*1e3:.3f} mV")
print(f"drop on selected-row cells = {(V_READ-v_col)*1e3:.3f} mV")
print(f"drop on inner cells = {(v_col-v_row)*1e3:.3f} mV")
print(f"sneak current = {i_sneak*1e6:.2f} uA")
print(f"selected low-state cell current = {V_READ/R_LOW*1e6:.2f} uA")
print(f"selected high-state cell current = {V_READ/R_HIGH*1e6:.2f} uA")
print(f"total current, selected low = {totals[R_LOW]*1e6:.2f} uA")
print(f"total current, selected high = {totals[R_HIGH]*1e6:.2f} uA")
print(f"cell current ratio low/high = {R_HIGH/R_LOW:.1f}")
print(f"total current ratio low/high = {read_ratio:.4f}")
print(f"largest N with sneak <= low-state cell current = {n_max}")
print(f"R_s at N=3 = {small_rs[3]/1e3:.3f} kohm")
print(f"R_s at N=4 = {small_rs[4]/1e3:.3f} kohm")
print("NEGLECTED EFFECTS (rough parameters)")
print(f"wire resistance per segment = {R_WIRE:.1f} ohm")
print(f"R_s with wires, near cell = {wire_near:.2f} ohm")
print(f"  shift = {percent(wire_near, rs):+.2f} %")
print(f"R_s with wires, far cell = {wire_far:.2f} ohm")
print(f"  shift = {percent(wire_far, rs):+.2f} %")
print(f"N=64: ideal R_s = {rs_64:.2f} ohm")
print(f"N=64: R_s with wires, near cell = {wire_64:.2f} ohm")
print(f"  shift = {percent(wire_64, rs_64):+.2f} %")
print(f"driver resistance = {R_DRIVER:.0f} ohm")
print(f"array voltage with driver, selected high = {v_array:.4f} V")
print(f"  shift = {percent(v_array, V_READ):+.2f} %")
print(f"sinh-law voltage scale = {V_SINH:.2f} V")
print(f"R_s with sinh law = {rs_sinh:.2f} ohm")
print(f"  shift = {percent(rs_sinh, rs):+.2f} %")
print(f"standard deviation of ln(cell resistance) = {SPREAD:.2f}")
print(f"R_s with spread, mean = {spread_mean:.1f} ohm")
print(f"  standard deviation = {spread_std:.1f} ohm")
print(f"  shift of mean = {percent(spread_mean, rs):+.1f} %")
print(f"R_s with random half-low data, mean = {data_mean:.0f} ohm")
print(f"temperature coefficient of low state = {TEMP_COEFF:.4f} 1/K")
print(f"R_s, {T_ROOM:.0f} K to {T_HOT:.0f} K = {rs_hot:.2f} ohm")
print(f"  shift = {percent(rs_hot, rs):+.2f} %")
print(f"read field, selected cell = {field_selected:.3f} MV/cm")
print(f"read field, selected-row cells = {field_half:.3f} MV/cm")
print(f"rough switching: {V_SWITCH:.1f} V, {field_switch:.1f} MV/cm")
print(f"half-selected drop at switching voltage, ohmic cells = {half_write:.3f} V")
print("all good")
```

Output:

```
INPUTS (rough typical values)
lines per side N = 32
low-state resistance = 10.0 kohm
high-state resistance = 1000 kohm
read voltage = 0.20 V
oxide thickness = 5.0 nm
IDEAL CROSSBAR
largest relative error of formula, N=2..40 = 1.8e-14
N=2 sneak resistance = 30.000 kohm
N=400: R_s divided by 2R/N = 1.00376
sneak resistance, network = 655.57 ohm
sneak resistance, formula = 655.57 ohm
large-N estimate 2R/N = 625.00 ohm
floating column potential = 101.587 mV
floating row potential = 98.413 mV
drop on selected-row cells = 98.413 mV
drop on inner cells = 3.175 mV
sneak current = 305.08 uA
selected low-state cell current = 20.00 uA
selected high-state cell current = 0.20 uA
total current, selected low = 325.08 uA
total current, selected high = 305.28 uA
cell current ratio low/high = 100.0
total current ratio low/high = 1.0649
largest N with sneak <= low-state cell current = 3
R_s at N=3 = 12.500 kohm
R_s at N=4 = 7.778 kohm
NEGLECTED EFFECTS (rough parameters)
wire resistance per segment = 2.0 ohm
R_s with wires, near cell = 699.79 ohm
  shift = +6.75 %
R_s with wires, far cell = 695.85 ohm
  shift = +6.14 %
N=64: ideal R_s = 319.98 ohm
N=64: R_s with wires, near cell = 403.17 ohm
  shift = +26.00 %
driver resistance = 100 ohm
array voltage with driver, selected high = 0.1735 V
  shift = -13.24 %
sinh-law voltage scale = 0.25 V
R_s with sinh law = 639.21 ohm
  shift = -2.49 %
standard deviation of ln(cell resistance) = 0.30
R_s with spread, mean = 629.3 ohm
  standard deviation = 24.3 ohm
  shift of mean = -4.0 %
R_s with random half-low data, mean = 1392 ohm
temperature coefficient of low state = 0.0010 1/K
R_s, 300 K to 358 K = 693.59 ohm
  shift = +5.80 %
read field, selected cell = 0.400 MV/cm
read field, selected-row cells = 0.197 MV/cm
rough switching: 1.0 V, 2.0 MV/cm
half-selected drop at switching voltage, ohmic cells = 0.492 V
all good
```
